# Why full gap averaging of a grating image leaves only even harmonics: a program that tests the result

```python
"""
Gap-averaged image of a grating (displacement Talbot lithography).
Result under test: with field sum_m a_m exp(i m K x + i kz_m z) at normal
incidence, the average of |E|^2 over a long range of gaps z is
    |a_0|^2 + 4 sum_{m>=1} |a_m|^2 cos^2(m K x)      (a_-m = a_m, TE),
so only even harmonics 2m remain, each made by the pair (+m, -m).
Symbols: K = 2 pi/period, k = 2 pi/wavelength, kz_m = sqrt(k^2 - m^2 K^2),
theta_m = angle of order m, TE = electric field along the grating lines.
All lengths are in nm unless a label says otherwise.
"""
import numpy as np
from scipy.integrate import quad

period, wavelength, opening = 1600.0, 365.0, 640.0
n_resist, gap_min = 1.7, 20000.0
n_silicon = 6.5 + 2.7j          # rough index of silicon near 365 nm
k, K = 2 * np.pi / wavelength, 2 * np.pi / period
M = int(np.floor(period / wavelength))
orders = np.arange(-M, M + 1)
pos = np.arange(0, M + 1)       # non-negative orders
NX = 64
x_grid = np.arange(NX) * period / NX


def kz_of(kx, index=1.0):
    return np.sqrt((index * k) ** 2 - kx ** 2)


kz = kz_of(orders * K)
cos_t = kz / k
amp = opening / period * np.sinc(orders * opening / period)
talbot = wavelength / (1 - cos_t[M + 1])


def direct_image(a, kz_list, start, length, window, step):
    """Average |field|^2 over the gap by explicit quadrature."""
    n = int(np.ceil(length / step))
    s = (np.arange(n) + 0.5) / n
    weight = np.ones(n) if window == "uniform" else 1 - np.cos(2 * np.pi * s)
    z = start + s * length
    field = (np.exp(1j * np.outer(z, kz_list)) * a) @ np.exp(
        1j * K * np.outer(orders, x_grid))
    return weight @ np.abs(field) ** 2 / weight.sum()


def harmonics(image):
    """Coefficients of exp(i q K x), q = 0 ... 2M."""
    return (np.fft.fft(image) / NX)[:2 * M + 1]


def long_average(a, kz_list=kz):
    return direct_image(a, kz_list, gap_min, 200 * talbot, "hann", 100.0)


def limit_image(power, x, vector=None):
    """Image from order powers |E_m|^2, m >= 0, and vector overlap factors."""
    v = np.ones(M + 1) if vector is None else vector
    out = np.full(len(x), power[0])
    for m in pos[1:]:
        out = out + 2 * power[m] * (1 + v[m] * np.cos(2 * m * K * x))
    return out


# ---- the mask orders and the wave equation
for m in pos:
    c = quad(lambda x: np.cos(m * K * x), -opening / 2, opening / 2)[0] / period
    assert abs(c - amp[M + m]) < 1e-10


def field_at(x, z):
    return np.sum(amp * np.exp(1j * (orders * K * x + kz * z)))


h, x0, z0 = 2.0, 130.0, 777.0
lap = (field_at(x0 + h, z0) + field_at(x0 - h, z0) + field_at(x0, z0 + h)
       + field_at(x0, z0 - h) - 4 * field_at(x0, z0)) / h ** 2
assert abs(lap + k ** 2 * field_at(x0, z0)) < 1e-3 * k ** 2  # O(h^2) error

# ---- main result: symmetric grating, long average
power = amp[M:] ** 2
image_long = long_average(amp)
closed = power[0] + 4 * sum(power[m] * np.cos(m * K * x_grid) ** 2
                            for m in pos[1:])
assert np.max(np.abs(image_long - closed)) < 1e-6
H_main = harmonics(image_long)
assert np.max(np.abs(H_main[1::2])) < 1e-6

# ---- no symmetry: still even harmonics, coefficient a_m conj(a_-m)
rng = np.random.default_rng(4)
a_rand = 0.3 * (rng.normal(size=2 * M + 1) + 1j * rng.normal(size=2 * M + 1))
H_rand = harmonics(long_average(a_rand))
assert np.max(np.abs(H_rand[1::2])) < 1e-6
for m in pos[1:]:
    assert abs(H_rand[2 * m] - a_rand[M + m] * np.conj(a_rand[M - m])) < 1e-6

# ---- cause: deleting order -2 removes harmonic 4 and no other
a_cut = amp.copy()
a_cut[M - 2] = 0
H_cut = harmonics(long_average(a_cut))
assert abs(H_cut[4]) < 1e-6 < abs(H_main[4])
for q in (2, 6, 8):
    assert abs(H_cut[q] - H_main[q]) < 1e-6

# ---- cause: normal incidence. Generic tilt: none; kx = K/2: odd only
H_tilt = harmonics(long_average(amp, kz_of((orders + 0.13) * K)))
assert np.max(np.abs(H_tilt[1:])) < 1e-6
kx_half = (orders + 0.5) * K
alive = np.abs(kx_half) < k
kz_half = np.sqrt(np.where(alive, k ** 2 - kx_half ** 2, 0.0))
H_half = harmonics(long_average(np.where(alive, amp, 0), kz_half))
assert np.max(np.abs(H_half[2::2])) < 1e-6
for m in range(0, M):
    assert abs(H_half[2 * m + 1] - amp[M + m] * amp[M - m - 1]) < 1e-6

# ---- finite scans
delta = kz[:, None] - kz[None, :]
distinct = np.abs(orders)[:, None] != np.abs(orders)[None, :]
slowest = np.min(np.abs(delta[distinct]))
assert abs(slowest * talbot / (2 * np.pi) - 1) < 1e-9


def scan_factor(d, length, window):
    s = d * length / (2 * np.pi)
    if window == "uniform":
        return np.sinc(s)
    return np.sinc(s) + 0.5 * (np.sinc(s + 1) + np.sinc(s - 1))


def scan_image(length, window, x):
    pair = (np.outer(amp, amp) * scan_factor(delta, length, window)
            * np.exp(1j * delta * (gap_min + length / 2)))
    e = np.exp(1j * K * np.outer(orders, x))
    return np.real(np.sum(e * (pair @ np.conj(e)), axis=0))


u_test = 2.3
hann_closed = np.sin(u_test) / u_test / (1 - (u_test / np.pi) ** 2)
assert abs(scan_factor(2 * u_test, 1.0, "hann") - hann_closed) < 1e-12
for win in ("uniform", "hann"):
    for turns in (1, 2.7):
        L = turns * talbot
        d_img = direct_image(amp, kz, gap_min, L, win, 5.0)
        assert np.max(np.abs(d_img - scan_image(L, win, x_grid))) < 1e-5

x_fine = np.linspace(0, period, 3201)
image_fine = limit_image(power, x_fine)
mean_dose = power[0] + 2 * power[1:].sum()


def scan_error(length, window):
    dev = scan_image(length, window, x_fine) - image_fine
    return np.max(np.abs(dev)) / mean_dose


def error_bound(length):
    w = np.abs(np.outer(amp, amp))[distinct] / np.abs(delta[distinct])
    return 2 / length * w.sum() / mean_dose


turn_list = (1, 2, 4, 10)
for t in turn_list:
    assert scan_error(t * talbot, "uniform") <= error_bound(t * talbot)
# paraxial phases: one Talbot length averages exactly; true phases do not
talbot_parax = 2 * period ** 2 / wavelength
kz_parax = k - (orders * K) ** 2 / (2 * k)
img_parax = direct_image(amp, kz_parax, gap_min, talbot_parax, "uniform", 5.0)
assert np.max(np.abs(img_parax - closed)) < 1e-9
assert scan_error(talbot, "uniform") > 1e-3

# ---- TM polarization: Ez from zero divergence, overlap cos(2 theta)
ez = -orders * K / kz * amp
H_tm = harmonics(long_average(amp) + long_average(ez))
cos2_air = 2 * cos_t[M:] ** 2 - 1
power_tm = power / cos_t[M:] ** 2
for m in pos[1:]:
    assert abs(H_tm[2 * m] - power_tm[m] * cos2_air[m]) < 1e-5
assert np.max(np.abs(H_tm[1::2])) < 1e-5

# ---- inside the resist
q = kz_of(orders * K, n_resist)
cos_r = q / (n_resist * k)
t_te = 2 * kz / (kz + q)
t_tm = 2 * q / (q + n_resist ** 2 * kz)     # for the tangential field Ex
for j in range(2 * M + 1):
    for y1, y2, t in ((kz[j], q[j], t_te[j]),
                      (1 / kz[j], n_resist ** 2 / q[j], t_tm[j])):
        r_t = np.linalg.solve([[-1, 1], [y1, y2]], [1, y1])
        assert abs(r_t[1] - t) < 1e-9
power_r = (t_te * amp)[M:] ** 2
for depth in (0.0, 700.0):
    img = long_average(t_te * amp * np.exp(1j * q * depth))
    assert np.max(np.abs(img - limit_image(power_r, x_grid))) < 1e-6
# a reflecting substrate under 1000 nm of resist adds no odd harmonics
stand = np.exp(1j * q * 700) + 0.1 * np.exp(1j * q * 1300)
assert np.max(np.abs(harmonics(long_average(t_te * amp * stand))[1::2])) < 1e-6
power_r_tm = (t_tm * amp / cos_r)[M:] ** 2
cos2_res = 2 * cos_r[M:] ** 2 - 1


def contrast(pw, vector=None):
    im = limit_image(pw, x_fine, vector)
    return (im.max() - im.min()) / (im.max() + im.min())


# ---- angular spread of the source
def tilt_beat(m, tilt):
    kx = k * np.sin(tilt)
    return kz_of(kx + m * K) - kz_of(kx - m * K)


scan_len = 4 * talbot
z_mid = gap_min + scan_len / 2
shift = {}
for m in (1, M):
    shift[m] = -tilt_beat(m, 1e-3) * z_mid / (2 * m * K)
    assert abs(shift[m] / (1e-3 * z_mid / cos_t[M + m]) - 1) < 1e-3


def kept(m, half_spread):
    tilts = half_spread * (2 * (np.arange(800) + 0.5) / 800 - 1)
    b = tilt_beat(m, tilts)
    return np.mean(np.exp(1j * b * z_mid) * scan_factor(b, scan_len, "hann")).real


# ---- output
print(f"period {period:.0f} nm, wavelength {wavelength:.0f} nm, "
      f"opening {opening:.0f} nm")
print(f"resist index {n_resist}, smallest gap {gap_min/1000:.0f} um, "
      f"propagating orders {2*M+1}")
print(f"order 0: amplitude {amp[M]:.4f}, power |a|^2 {power[0]:.5f}")
for m in pos[1:]:
    print(f"order {m}: angle {np.degrees(np.arccos(cos_t[M+m])):.2f} deg, "
          f"amplitude {amp[M+m]:.4f}, |a|^2 {power[m]:.5f}")
for m in pos[1:]:
    print(f"harmonic {2*m}: period {period/(2*m):.1f} nm, cosine amplitude "
          f"{2*power[m]:.5f}, direct {2*H_main[2*m].real:.5f}")
print(f"largest odd coefficient, direct long average: "
      f"{np.max(np.abs(H_main[1::2])):.1e}")
print(f"mean dose {mean_dose:.4f}, maximum {image_fine.max():.4f}, "
      f"minimum {image_fine.min():.4f} (incident = 1)")
print(f"position of first minimum {x_fine[np.argmin(image_fine[:1601])]:.1f} nm")
z_axis = gap_min + np.linspace(0, talbot, 4001)
axis = np.abs(np.exp(1j * np.outer(z_axis, kz)) @ amp) ** 2
print(f"fixed gap, x=0, over one Talbot length from smallest gap: intensity "
      f"{axis.min():.4f} to {axis.max():.4f}")
print(f"Talbot length exact {talbot/1000:.3f} um, "
      f"paraxial {talbot_parax/1000:.3f} um")
for t in turn_list:
    L = t * talbot
    print(f"scan {t} Talbot lengths from smallest gap, max error/mean: uniform "
          f"{100*scan_error(L,'uniform'):.3f} %, bound "
          f"{100*error_bound(L):.1f} %, raised cosine "
          f"{100*scan_error(L,'hann'):.4f} %")
print(f"contrast TE: air {contrast(power):.4f}, resist {contrast(power_r):.4f}")
print(f"contrast TM: air {contrast(power_tm, cos2_air):.4f}, "
      f"resist {contrast(power_r_tm, cos2_res):.4f}")
for m in pos[1:]:
    print(f"TM factor cos(2 theta), order {m}: air {cos2_air[m]:.3f}, "
          f"resist {cos2_res[m]:.3f}")
print(f"magnetic-field mask condition (TE): |a|^2 times "
      f"{1/cos_t[M+1]**2:.3f} (order 1), {1/cos_t[2*M]**2:.3f} (order {M})")
print(f"  contrast in air then {contrast(power_tm):.4f}")
print(f"tilt 1 mrad at middle gap {z_mid/1000:.2f} um: shift "
      f"{shift[1]:.1f} nm (harmonic 2), {shift[M]:.1f} nm (harmonic {2*M})")
for s in (1e-4, 1e-3):
    print(f"source spread +-{1e3*s:.1f} mrad, part kept: harmonic 2 "
          f"{kept(1,s):.4f}, harmonic {2*M} {kept(M,s):.4f}")
refl = (t_te - 1) ** 2
print(f"resist surface reflectance TE: order 0 {100*refl[M]:.1f} %, "
      f"order {M} {100*refl[2*M]:.1f} %")
r_si = abs((n_resist - n_silicon) / (n_resist + n_silicon))
print(f"bare silicon under resist: reflectance {100*r_si**2:.0f} %, "
      f"standing-wave max/min {((1+r_si)/(1-r_si))**2:.0f}")
print(f"coating with 1 % reflectance: standing-wave max/min "
      f"{((1+0.01**0.5)/(1-0.01**0.5))**2:.2f}")
print(f"standing-wave period in depth, order 0: "
      f"{wavelength/(2*n_resist):.1f} nm")
decay = 1 / np.sqrt(((M + 1) * K) ** 2 - k ** 2)
print(f"first evanescent order {M+1}: amplitude decay length {decay:.1f} nm")
print("ALL CHECKS PASSED")
```

Output:

```
period 1600 nm, wavelength 365 nm, opening 640 nm
resist index 1.7, smallest gap 20 um, propagating orders 9
order 0: amplitude 0.4000, power |a|^2 0.16000
order 1: angle 13.19 deg, amplitude 0.3027, |a|^2 0.09165
order 2: angle 27.15 deg, amplitude 0.0935, |a|^2 0.00875
order 3: angle 43.19 deg, amplitude -0.0624, |a|^2 0.00389
order 4: angle 65.85 deg, amplitude -0.0757, |a|^2 0.00573
harmonic 2: period 800.0 nm, cosine amplitude 0.18329, direct 0.18329
harmonic 4: period 400.0 nm, cosine amplitude 0.01750, direct 0.01750
harmonic 6: period 266.7 nm, cosine amplitude 0.00778, direct 0.00778
harmonic 8: period 200.0 nm, cosine amplitude 0.01146, direct 0.01146
largest odd coefficient, direct long average: 3.1e-11
mean dose 0.3800, maximum 0.6001, minimum 0.2179 (incident = 1)
position of first minimum 400.0 nm
fixed gap, x=0, over one Talbot length from smallest gap: intensity 0.0003 to 1.9950
Talbot length exact 13.842 um, paraxial 14.027 um
scan 1 Talbot lengths from smallest gap, max error/mean: uniform 5.285 %, bound 54.1 %, raised cosine 60.1785 %
scan 2 Talbot lengths from smallest gap, max error/mean: uniform 0.806 %, bound 27.0 %, raised cosine 0.0115 %
scan 4 Talbot lengths from smallest gap, max error/mean: uniform 1.293 %, bound 13.5 %, raised cosine 0.0082 %
scan 10 Talbot lengths from smallest gap, max error/mean: uniform 0.489 %, bound 5.4 %, raised cosine 0.0005 %
contrast TE: air 0.4672, resist 0.4807
contrast TM: air 0.4351, resist 0.4275
TM factor cos(2 theta), order 1: air 0.896, resist 0.964
TM factor cos(2 theta), order 2: air 0.584, resist 0.856
TM factor cos(2 theta), order 3: air 0.063, resist 0.676
TM factor cos(2 theta), order 4: air -0.665, resist 0.424
magnetic-field mask condition (TE): |a|^2 times 1.055 (order 1), 5.976 (order 4)
  contrast in air then 0.4932
tilt 1 mrad at middle gap 47.68 um: shift 49.0 nm (harmonic 2), 116.6 nm (harmonic 8)
source spread +-0.1 mrad, part kept: harmonic 2 0.9997, harmonic 8 0.9769
source spread +-1.0 mrad, part kept: harmonic 2 0.9745, harmonic 8 -0.0693
resist surface reflectance TE: order 0 6.7 %, order 4 30.9 %
bare silicon under resist: reflectance 41 %, standing-wave max/min 20
coating with 1 % reflectance: standing-wave max/min 1.49
standing-wave period in depth, order 0: 107.4 nm
first evanescent order 5: amplitude decay length 105.9 nm
ALL CHECKS PASSED
```
